\section*{Why a Copper Barrier Shifts the Copper–Ruthenium Line-Width Crossover}

\section{What is being compared}

\noindent\textbf{Q:} I have trenches of a given width to fill with metal. Copper needs a diffusion barrier; suppose ruthenium does not. Below what width should I prefer ruthenium, and how much of the answer is due to the barrier?

\noindent\textbf{A:} Compare the resistance per length of the whole filled trench, because the barrier occupies space that ruthenium could use. Let the trench have width $W$ and height $H=aW$, with $a$ fixed. A barrier of thickness $t$ covers both side walls and the floor, but not the top. The copper core then measures
\begin{equation}
w=W-2t,\qquad h=aW-t .
\end{equation}
The barrier has cross-section $A_b=WH-wh$ and resistivity $\rho_b$. Core and barrier carry current in parallel, so their conductances add:
\begin{equation}
\frac{1}{R_{\rm Cu}}=\frac{wh}{\rho_{\rm Cu}(w,h)}+\frac{A_b}{\rho_b},
\qquad
\frac{1}{R_{\rm Ru}}=\frac{WH}{\rho_{\rm Ru}(W,H)} .
\label{eq:line}
\end{equation}
Here $R_{\rm Cu}$ and $R_{\rm Ru}$ are resistances per length. The crossover width $W^*$ is where they are equal. Contacts, vias, roughness and any adhesion liner under the ruthenium are left out.

\noindent\textbf{Q:} The resistivities depend on the size of the conductor. Where does that dependence come from?

\noindent\textbf{A:} From walls and grain boundaries, which interrupt the free paths of electrons. I use a spherical Fermi surface, bulk resistivity $\rho_0$ and bulk mean free path $\lambda$. Current flows along $z$, and $\mathbf u$ is the unit vector of an electron's velocity.

Take the walls first, and let them scatter diffusely, so that an electron leaves a wall with no memory of its drift. If its path back to the wall has length $L$, the mean distance over which the field has accelerated it is
\begin{equation}
\int_0^L e^{-x/\lambda}\,dx=\lambda\left(1-e^{-L/\lambda}\right).
\end{equation}
One factor $u_z$ comes from the field's work on the electron and another from its contribution to the current. Since $\langle u_z^2\rangle=1/3$ over directions, the conductivity relative to bulk is
\begin{equation}
\frac{\sigma}{\sigma_0}=3\left\langle u_z^2\left(1-e^{-L/\lambda}\right)\right\rangle ,
\end{equation}
averaged over directions and positions.

For $w\gg\lambda$, an electron at distance $x$ from the side wall it came from has $L=x/|u_x|$. The position average of the lost part is
\begin{equation}
\frac1w\int_0^\infty e^{-x/(\lambda|u_x|)}\,dx=\frac{\lambda|u_x|}{w}.
\end{equation}
For fixed $u_x$, symmetry about the $x$ axis gives a mean $u_z^2$ of $(1-u_x^2)/2$. On a sphere $|u_x|$ is uniformly distributed between 0 and 1, so
\begin{equation}
3\langle u_z^2|u_x|\rangle
=\frac32\int_0^1 q(1-q^2)\,dq
=\frac32\left(\frac12-\frac14\right)=\frac38 .
\end{equation}
The side walls therefore remove a fraction $3\lambda/(8w)$ of the conductivity. The floor and top remove $3\lambda/(8h)$ by the same argument. Corner corrections are of second order in $\lambda$ divided by the core size.

\noindent\textbf{Q:} And the grain boundaries?

\noindent\textbf{A:} Use the Mayadas--Shatzkes picture: randomly placed, partly reflecting planes perpendicular to the current. An electron crosses planes at a rate proportional to $|u_z|$. A weak, thin potential barrier reflects with a probability proportional to $1/u_z^2$. The product varies as $1/|u_z|$, so the total scattering rate is the bulk rate times $1+\alpha/|u_z|$. The strength is conventionally written
\begin{equation}
\alpha=\frac{\lambda}{d}\frac{R}{1-R},
\end{equation}
where $d$ is the grain size and $R$ an effective reflection parameter. It is a fitting convention rather than the literal reflection probability. For a thin barrier that is not weak, it is the ratio of reflection to transmission that varies as $1/u_z^2$, and independent barriers with reflection probability $r$ at normal incidence give $\alpha=2(\lambda/d)\,r/(1-r)$. I set $d=w$, so narrowing the core also shrinks its grains. For small $\alpha$,
\begin{equation}
\frac{\sigma}{\sigma_0}
=3\left\langle\frac{u_z^2}{1+\alpha/|u_z|}\right\rangle
\simeq 1-3\alpha\langle|u_z|\rangle
=1-\frac{3\alpha}{2},
\end{equation}
because $\langle|u_z|\rangle=1/2$.

To first order the wall and grain losses add, and $1/(1-\delta)\simeq1+\delta$ turns a conductivity loss $\delta$ into a resistivity increase. With $P=\rho_0\lambda$,
\begin{equation}
\rho=\rho_0+P\left(\frac{k}{w}+\frac{s}{h}\right),
\quad s=\frac38,
\quad k=\frac38+\frac32\frac{R}{1-R}.
\label{eq:rho}
\end{equation}
For ruthenium, $w$ and $h$ are replaced by $W$ and $H$. The product $P$ is the scaling figure of merit: it sets how fast resistivity rises as the conductor shrinks. Copper's $\lambda$ is not small compared with the widths of interest, nor is ruthenium's at the narrowest of them, so there (\ref{eq:rho}) is an extrapolation beyond the range in which it was derived, and its effect on the crossover must be examined.

\section{The crossover without a barrier}

\noindent\textbf{Q:} Suppose copper could be used without any barrier. Where would ruthenium overtake it?

\noindent\textbf{A:} At $t=0$ both metals fill the same area, so equal resistance means equal resistivity. Since $H=aW$,
\begin{equation}
\rho=\rho_0+\frac{PC}{W},\qquad C=k+\frac{s}{a}.
\end{equation}
Write $\Delta\rho_0=\rho_{0,\rm Ru}-\rho_{0,\rm Cu}>0$ and $\Delta P=P_{\rm Cu}-P_{\rm Ru}$. Then
\begin{equation}
\rho_{\rm Cu}-\rho_{\rm Ru}=\frac{C\,\Delta P}{W}-\Delta\rho_0 .
\end{equation}
If $\Delta P>0$, this vanishes at
\begin{equation}
W_0=\frac{C\,\Delta P}{\Delta\rho_0},
\label{eq:w0}
\end{equation}
and ruthenium is better below $W_0$. If $\Delta P\le0$, the difference is negative at every width and there is no crossover.

For numbers I take rough room-temperature inputs. Copper has $\rho_0=1.7$ and ruthenium $7.5\,\mu\Omega\,$cm; their mean free paths are 40 and 7\,nm. Ruthenium's anisotropy is ignored. The chosen model parameters are $a=2$ and $R=0.3$, the same $R$ for both metals. They give $k=1.0179$ and $C=1.2054$. The products $P$ are 68.0 for copper and 52.5 for ruthenium, in $\mu\Omega\,$cm\,nm. Hence
\begin{equation}
W_0=\frac{1.2054\,(68.0-52.5)}{7.5-1.7}\,{\rm nm}=3.22\,{\rm nm}.
\end{equation}
The width is small because the values of $P$ are close while the bulk resistivities are far apart. At about 3\,nm, quantum confinement and atomic structure matter, so this value is only indicative.

\section{The crossover with a barrier}

\noindent\textbf{Q:} Now put 2\,nm of barrier around the copper. I would guess that the crossover moves by 4\,nm, the width lost to the two side walls.

\noindent\textbf{A:} It moves further. With $\rho_b=200\,\mu\Omega\,$cm, equations (\ref{eq:line}) and (\ref{eq:rho}) give these line resistances in $\Omega/\mu$m:
\begin{center}
\begin{tabular}{rrrr}
$W$ (nm) & Cu, $t=0$ & Cu, $t=2$\,nm & Ru\\
8 & 933 & 3280 & 1204\\
12 & 296 & 631 & 444\\
16 & 133 & 227 & 224\\
20 & 72.5 & 109 & 133\\
30 & 24.6 & 31.7 & 53.4
\end{tabular}
\end{center}
Without a barrier copper wins in every row. With one it loses at 8 and 12\,nm, and narrowly at 16\,nm. Solving $R_{\rm Cu}=R_{\rm Ru}$ by bracketed root finding gives $W^*=16.2$\,nm, about five times the zero-barrier value. The shift is 13.0\,nm.

\noindent\textbf{Q:} Show me the balance at that width.

\noindent\textbf{A:} At $W=16.23$\,nm the core measures $12.23\times30.46$\,nm$^2$. Its resistivity is $8.20\,\mu\Omega\,$cm; copper filling the whole trench would have 6.75, and ruthenium has 11.40. The copper line resistance exceeds its barrier-free value by the factor
\begin{equation}
\underbrace{\frac{2(16.23)^2}{12.23\times30.46}}_{1.414}
\times
\underbrace{\frac{8.20}{6.75}}_{1.214}
\times 0.983=1.69 .
\end{equation}
The first factor is lost area and the second is extra scattering in the narrower core. The third is the small relief from current in the barrier. Ruthenium's disadvantage against barrier-free copper in the same trench is $11.40/6.75=1.69$. The barrier penalty cancels it, and both lines have $216\,\Omega/\mu$m.

This is the general condition for the crossover: the barrier penalty must equal $\rho_{\rm Ru}/\rho_{\rm Cu}$, with both resistivities evaluated for the full trench.

\noindent\textbf{Q:} Why does so thin a layer have so much leverage?

\noindent\textbf{A:} Two things combine. The barrier's penalty is large in a narrow trench: at $W_0$, a barrier of only 0.5\,nm nearly doubles the copper line resistance. Copper's advantage in resistivity, by contrast, grows slowly with width: $\rho_{\rm Ru}/\rho_{\rm Cu}$ for the full trench rises from 1 at $W_0$ to only 1.69 at 16.2\,nm. The trench must therefore widen a good deal before the two balance. To find how fast the crossover starts to move, let
\begin{equation}
F(W,t)=\ln R_{\rm Cu}(W,t)-\ln R_{\rm Ru}(W).
\end{equation}
The crossover obeys $F(W^*(t),t)=0$. Differentiating this condition gives
\begin{equation}
\frac{dW^*}{dt}=-\frac{\partial F/\partial t}{\partial F/\partial W}.
\label{eq:implicit}
\end{equation}
At $t=0$ and $W=W_0$ both metals have the same resistivity, $\rho_*$. There $F=\ln\rho_{\rm Cu}-\ln\rho_{\rm Ru}$, so
\begin{equation}
\frac{\partial F}{\partial W}
=-\frac{C\,\Delta P}{W_0^2\rho_*}
=-\frac{\Delta\rho_0}{W_0\rho_*},
\label{eq:fw}
\end{equation}
where the last step uses (\ref{eq:w0}).

For the thickness derivative, expand the areas:
\begin{align}
wh&=(W-2t)(aW-t)=aW^2-(2a+1)Wt+2t^2,\\
A_b&=(2a+1)Wt-2t^2 .
\end{align}
The core resistivity changes because $dw/dt=-2$ and $dh/dt=-1$. At $t=0$, where $h=aW$,
\begin{equation}
\frac{\partial\rho_{\rm Cu}}{\partial t}
=P_{\rm Cu}\left(\frac{2k}{W_0^2}+\frac{s}{a^2W_0^2}\right).
\end{equation}
Let $G=1/R_{\rm Cu}$, which equals $aW_0^2/\rho_*$ at $t=0$. Its derivative there is
\begin{equation}
\frac{\partial G}{\partial t}
=-(2a+1)W_0\left(\frac1{\rho_*}-\frac1{\rho_b}\right)
-\frac{aW_0^2}{\rho_*^2}\frac{\partial\rho_{\rm Cu}}{\partial t}.
\end{equation}
Since $\ln R_{\rm Cu}=-\ln G$, dividing by $-G$ gives
\begin{equation}
\frac{\partial F}{\partial t}
=\frac{2+1/a}{W_0}\left(1-\frac{\rho_*}{\rho_b}\right)
+\frac{P_{\rm Cu}}{W_0^2\rho_*}\left(2k+\frac{s}{a^2}\right).
\end{equation}
Insert this and (\ref{eq:fw}) into (\ref{eq:implicit}). The two minus signs cancel, and multiplication by $W_0\rho_*/\Delta\rho_0$ yields
\begin{equation}
\left.\frac{dW^*}{dt}\right|_0=
\frac{(2+1/a)\rho_*(1-\rho_*/\rho_b)
+P_{\rm Cu}(2k+s/a^2)/W_0}{\Delta\rho_0}.
\label{eq:slope}
\end{equation}

With $\rho_*=27.15\,\mu\Omega\,$cm, the area term, reduced by barrier conduction, contributes 10.11. The narrowing term contributes 7.75. The crossover therefore starts to move at a rate of 17.9\,nm per nanometre of barrier.

\noindent\textbf{Q:} That rate would give a shift of 36\,nm for a 2\,nm barrier, not 13\,nm.

\noindent\textbf{A:} Equation (\ref{eq:slope}) is a tangent at zero thickness. As the crossover moves to wider trenches, a given barrier takes a smaller fraction of the area: to first order in $t/W$ that fraction is $(2+1/a)t/W$. The penalty is diluted, and the shift grows more slowly than the tangent predicts. Root finding gives crossovers of 8.0, 11.1, 16.2 and 20.7\,nm for barriers of 0.5, 1, 2 and 3\,nm. Even the first half nanometre more than doubles the barrier-free value.

\noindent\textbf{Q:} Which matters more at 2\,nm, the lost area or the extra scattering?

\noindent\textbf{A:} Switch them off in turn. If the core loses area but keeps the resistivity of a full-width copper line, the crossover is 12.9\,nm. If it has the resistivity of the narrow core but keeps the full area, the crossover is 10.6\,nm. Lost area is the larger cause here, though either alone more than triples $W_0$. The separate shifts, 9.6 and 7.4\,nm, do not add up to 13.0\,nm because the crossover condition is nonlinear.

\noindent\textbf{Q:} Must there be a crossover for any barrier thickness?

\noindent\textbf{A:} There is one whenever $\Delta\rho_0>0$ and the barrier conducts worse than ruthenium at the width where the copper core closes. For $a>1/2$ that width is $2t$. There the copper line has only its barrier left to carry current, so ruthenium wins. At very large $W$ the barrier fraction and the size effects vanish, and copper wins through its lower $\rho_0$. Since the resistances vary continuously, they must be equal somewhere between. In the 2\,nm example, a scan of widths from 4.1 to 300\,nm shows a single change of sign.

\section{When the conclusion changes}

\noindent\textbf{Q:} What if my ruthenium process needs the same barrier?

\noindent\textbf{A:} Then most of the effect disappears. Both lines have the same core area and the same barrier conductance, so the crossover again requires equal core resistivities:
\begin{equation}
\frac{k}{w}+\frac{s}{h}=\frac{\Delta\rho_0}{\Delta P}=\frac{C}{W_0}.
\end{equation}
The core height is $h=a(w+2t)-t=aw+(2a-1)t$. For $a\ge1/2$ this is at least $aw$, so the left side is at most $(k+s/a)/w=C/w$. Hence $C/W_0\le C/w$, which means $w\le W_0$ and
\begin{equation}
W^*\le W_0+2t .
\end{equation}
Your guess of 4\,nm is thus an upper bound for the shared-barrier case. The calculated crossover is 6.97\,nm, a shift of 3.75\,nm. The much larger shift to 16.2\,nm depends on ruthenium being free of the barrier.

\noindent\textbf{Q:} Could I rank the metals by $\rho_0\lambda$ alone?

\noindent\textbf{A:} No. Even without barriers the bulk resistivities count: ruthenium has the smaller product here, yet copper wins at every width above 3.22\,nm. The product also takes no account of unequal barriers. Consider a hypothetical ruthenium with $\lambda=10$\,nm and unchanged $\rho_0$. Its product is $7.5\times10=75\,\mu\Omega\,$cm\,nm, larger than copper's 68. Barrier-free copper then wins at every width, because both its $\rho_0$ and its $P$ are smaller. Yet with 2\,nm of barrier on the copper, a crossover appears at 14.2\,nm. Here the barrier does not move a crossover; it creates one.

\noindent\textbf{Q:} How far should I trust the numbers, given that copper's mean free path is longer than these lines are wide?

\noindent\textbf{A:} The first-order formula can be replaced by the full kinetic average of the same scattering model. For each direction, grain boundaries shorten the free path to $\lambda_u=\lambda/(1+\alpha/|u_z|)$. The fraction of positions whose path back to a wall exceeds $x$ is
\begin{equation}
p(x)=\left(1-\frac{x|u_x|}{w}\right)\left(1-\frac{x|u_y|}{h}\right)
\end{equation}
up to the length $L_m$ at which one factor vanishes. Therefore
\begin{equation}
\frac{\sigma}{\sigma_0}=3\left\langle u_z^2\,\frac{1}{\lambda}
\int_0^{L_m}e^{-x/\lambda_u}p(x)\,dx\right\rangle .
\end{equation}
The $x$ integral is elementary; the average over directions is done by Gauss--Legendre quadrature. The crossovers become 3.25\,nm without a barrier and 16.4\,nm with 2\,nm of it. The first-order formula is therefore adequate for these crossovers at $R=0.3$, though this does not establish its accuracy for each resistivity at every width. The agreement is poorer when walls dominate: for $R=0$ the 2\,nm crossover is 11.8\,nm to first order and 12.9\,nm in the kinetic average.

The scattering parameters matter more. For $R=0.2$ the two crossovers are 2.5 and 14.5\,nm; for $R=0.4$ they are 4.2 and 18.3\,nm. These values still assume equal $R$ in both metals, diffuse walls and grains as large as the core is wide. A process that gives one metal larger grains or smoother walls would change the comparison. The barrier-free crossover is especially fragile, because it is a small difference of two close numbers: with a separate $C$ for each metal it is $(P_{\rm Cu}C_{\rm Cu}-P_{\rm Ru}C_{\rm Ru})/\Delta\rho_0$. For $R=0.3$ in copper and $0.4$ in ruthenium it disappears, while the 2\,nm crossover lies just below 15\,nm; with the two values swapped the crossovers are 7.4 and 20.0\,nm. The factor of five found above therefore belongs to the chosen parameters, not to the two metals.

\noindent\textbf{Q:} So what should I measure to decide for my own lines?

\noindent\textbf{A:} Measure resistance per length at the same trench width and height for both metals, and determine the barrier thickness on the walls and floor. A core resistivity alone omits the lost area, the larger part of the copper penalty in this example. If you can thin the barrier, repeat the comparison: in this model, going from 2 to 1\,nm lowers the crossover from about 16 to 11\,nm, which returns the widths between them to copper.
